# Sampling error of rms roughness from one finite image: a program that tests the result

```python
# Result under test: a zero-mean Gaussian surface with height covariance
# sigma^2 exp(-r^2/xi^2), seen in one square image of side L, has a relative
# sampling error of its rms height close to sqrt(pi) xi / (2 L).
# sigma: true rms height; xi: 1/e correlation length; L: image side.
# Flattening, long waves, skewed heights, tip size and noise are also sized.
import math
import numpy as np
from scipy import fft, integrate
from numpy.polynomial import hermite_e

rng = np.random.default_rng(20241)
sigma, xi, side = 1.0, 20.0, 1000.0          # nm
pixels_per_line = 512
tip_radius, noise = 10.0, 0.05               # nm
long_fraction, long_xi = 0.10, 200.0         # variance share, nm
skew_parameter = 0.10


def pair_average(length, window):
    """Mean of exp(-r^2/length^2) over all point pairs in a square window."""
    t = length / window
    one_axis = (math.sqrt(math.pi) * t * math.erf(1 / t)
                - t**2 * (1 - math.exp(-1 / t**2)))
    return one_axis**2


def rms_error(window):
    return 0.5 * math.sqrt(2 * pair_average(xi / math.sqrt(2), window))


def close(value, target, relative):
    return abs(value - target) <= relative * abs(target)


leading = math.sqrt(math.pi) * xi / (2 * side)
finite = rms_error(side)
n_eff = 2 * side**2 / (math.pi * xi**2)

# Covariance of squared heights, by two-dimensional Gaussian quadrature
node, weight = hermite_e.hermegauss(24)
weight = weight / weight.sum()
rho = 0.6
first = node[:, None]
second = rho * first + math.sqrt(1 - rho**2) * node[None, :]
pair_weight = weight[:, None] * weight[None, :]
cov_squares = np.sum(pair_weight * first**2 * second**2) - 1
assert close(cov_squares, 2 * rho**2, 1e-10)

# Explicit sum over all pixel pairs of the real image
position = (np.arange(pixels_per_line) + 0.5) * side / pixels_per_line
kernel = np.exp(-2 * (position[:, None] - position[None, :])**2 / xi**2)
pixel_error = 0.5 * math.sqrt(2 * kernel.mean()**2)
assert close(pixel_error, finite, 1e-3)
assert close(finite, leading, 0.02)
naive_error = 1 / math.sqrt(2 * pixels_per_line**2)

# Exponential correlation: same plane integral of the squared correlation
exp_integral = integrate.quad(
    lambda r: 2 * math.pi * r * math.exp(-2 * r / xi), 0, 40 * xi)[0]
exp_error = 0.5 * math.sqrt(2 * exp_integral) / side
assert close(exp_error, leading, 1e-6)

# Two-scale surface: formula against a direct sum over pixel separations
cross_length = 1 / math.sqrt(1 / xi**2 + 1 / long_xi**2)
f = long_fraction
two_scale_average = ((1 - f)**2 * pair_average(xi / math.sqrt(2), side)
                     + f**2 * pair_average(long_xi / math.sqrt(2), side)
                     + 2 * f * (1 - f) * pair_average(cross_length, side))
two_scale_error = 0.5 * math.sqrt(2 * two_scale_average)
count = 250
lag = np.arange(-count + 1, count)
lag_weight = (count - np.abs(lag)) / count**2
r2 = (lag[:, None]**2 + lag[None, :]**2) * (side / count)**2
two_scale_corr = (1 - f) * np.exp(-r2 / xi**2) + f * np.exp(-r2 / long_xi**2)
direct = lag_weight @ two_scale_corr**2 @ lag_weight
assert close(0.5 * math.sqrt(2 * direct), two_scale_error, 1e-3)

# Skewed heights: project the squared height on Hermite polynomials
a = skew_parameter
raw = node + a * (node**2 - 1)
coefficient = []
for n in range(5):
    poly = hermite_e.hermeval(node, [0] * n + [1])
    coefficient.append(np.sum(weight * raw**2 * poly) / math.factorial(n))
closed_form = [1 + 2 * a**2, 4 * a, 1 + 4 * a**2, 2 * a, a**2]
assert np.allclose(coefficient, closed_form, atol=1e-10)
skewness = np.sum(weight * raw**3) / np.sum(weight * raw**2)**1.5
skew_variance = sum(
    closed_form[n]**2 * math.factorial(n) * pair_average(xi / math.sqrt(n), side)
    for n in range(1, 5)) / closed_form[0]**2
skew_error = 0.5 * math.sqrt(skew_variance)

# Simulated images cut from a larger periodic surface, heights in units of sigma
pitch, torus, crop = 10.0, 120, 100
index = np.arange(torus)
distance = np.minimum(index, torus - index) * pitch
covariance = np.exp(-(distance[:, None]**2 + distance[None, :]**2) / xi**2)
power = np.clip(fft.fft2(covariance).real, 0, None)
amplitude = np.sqrt(power) / torus
tilt = np.arange(crop) - (crop - 1) / 2
tilt = tilt / math.sqrt(np.mean(tilt**2))
records = {name: [] for name in
           ("full", "half", "mean", "plane", "line", "noise", "skew")}
for batch in range(80):
    white = (rng.standard_normal((50, torus, torus))
             + 1j * rng.standard_normal((50, torus, torus)))
    field = fft.fft2(amplitude * white)[:, :crop, :crop]
    for h in (field.real.copy(), field.imag.copy()):
        square = np.mean(h**2, axis=(1, 2))
        row_mean, column_mean = h.mean(axis=2), h.mean(axis=1)
        lost_mean = row_mean.mean(axis=1)**2
        lost_plane = (lost_mean + (row_mean @ tilt / crop)**2
                      + (column_mean @ tilt / crop)**2)
        lost_line = np.mean(row_mean**2, axis=1)
        noisy = h + noise / sigma * rng.standard_normal(h.shape)
        skewed = (h + a * (h**2 - 1)) / math.sqrt(1 + 2 * a**2)
        records["full"].append(np.sqrt(square))
        records["half"].append(
            np.sqrt(np.mean(h[:, :crop // 2, :crop // 2]**2, axis=(1, 2))))
        records["mean"].append(np.sqrt(square - lost_mean))
        records["plane"].append(np.sqrt(square - lost_plane))
        records["line"].append(np.sqrt(square - lost_line))
        records["noise"].append(np.sqrt(np.mean(noisy**2, axis=(1, 2))))
        records["skew"].append(np.sqrt(np.mean(skewed**2, axis=(1, 2))))
sample = {name: np.concatenate(parts) for name, parts in records.items()}
rms = sample["full"]
images = rms.size
sim_error = rms.std()
# A standard deviation from this many images is known to about 0.8 percent.
assert close(sim_error, finite, 0.035)
assert abs(rms.mean() - 1) < 4.5 * finite / math.sqrt(images)
half_error = sample["half"].std()
assert close(half_error, rms_error(side / 2), 0.04)
pooled_error = np.sqrt((rms**2).reshape(-1, 4).mean(axis=1)).std()
assert close(pooled_error, finite / 2, 0.07)
root_shift = np.mean(rms - 1 - (rms**2 - 1) / 2)
assert close(root_shift, -finite**2 / 2, 0.08)
coverage = np.mean(np.abs(rms - 1) < 1.96 * finite)
assert abs(coverage - 0.95) < 0.011
skew_sim = sample["skew"].std()
assert close(skew_sim, skew_error, 0.04)

# Flattening biases; leading formulas omit edge terms of a few percent
mean_bias = -math.pi * xi**2 / (2 * side**2)
plane_bias = 3 * mean_bias
line_bias = -math.sqrt(math.pi) * xi / (2 * side)
sim_bias = {name: np.mean(sample[name] - rms) / rms.mean()
            for name in ("mean", "plane", "line", "noise")}
assert close(sim_bias["mean"], mean_bias, 0.10)
assert close(sim_bias["plane"], plane_bias, 0.09)
assert close(sim_bias["line"], line_bias, 0.03)
noise_bias = math.sqrt(1 + (noise / sigma)**2) - 1
assert close(sim_bias["noise"], noise_bias, 0.05)

# Tip contact solved on random-wave surfaces and on their mirror images
tip_bias = -2 * tip_radius**2 * sigma**2 / xi**4
waves, recorded, original = 100, [], []
for chunk in range(8):
    shape = (5000, waves)
    kx, ky = rng.normal(scale=math.sqrt(2) / xi, size=(2,) + shape)
    ca, sa = rng.normal(scale=sigma / math.sqrt(waves), size=(2,) + shape)
    original.append(ca.sum(axis=1))
    for sign in (1, -1):
        ux, uy = np.zeros((5000, 1)), np.zeros((5000, 1))
        for iteration in range(6):
            phase = kx * ux + ky * uy
            slope = sign * (sa * np.cos(phase) - ca * np.sin(phase))
            ux = tip_radius * np.sum(kx * slope, axis=1, keepdims=True)
            uy = tip_radius * np.sum(ky * slope, axis=1, keepdims=True)
        phase = kx * ux + ky * uy
        height = sign * np.sum(ca * np.cos(phase) + sa * np.sin(phase), axis=1)
        recorded.append(height - (ux**2 + uy**2)[:, 0] / (2 * tip_radius))
recorded, original = np.concatenate(recorded), np.concatenate(original)
variance_change = (np.mean(recorded**2) - recorded.mean()**2
                   - np.mean(original**2))
tip_sim = variance_change / (2 * sigma**2)
# Sampling noise near 4 percent plus higher orders in tip radius set this width.
assert close(tip_sim, tip_bias, 0.25)

target = 0.01
side_needed = math.sqrt(math.pi) * xi / (2 * target)
images_needed = math.ceil((finite / target)**2)
assert close(rms_error(side_needed), target, 0.01)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("true rms height", sigma, "nm", 2)
show("correlation length", xi, "nm", 1)
show("image side", side, "nm", 0)
show("pixels per line", pixels_per_line, "(count)", 0)
show("relative error of mean square, leading", 200 * leading, "percent")
show("relative error of rms, leading", 100 * leading, "percent")
show("relative error of rms, finite window", 100 * finite, "percent")
show("same, explicit pixel-pair sum", 100 * pixel_error, "percent")
show("same, simulated images", 100 * sim_error, "percent")
show("number of simulated images", images, "(count)", 0)
show("absolute rms error", sigma * finite, "nm", 4)
show("95 percent half-range", 196 * finite, "percent", 2)
show("simulated coverage of that range", 100 * coverage, "percent", 1)
show("effective independent heights", n_eff, "(count)", 0)
show("false error if pixels were independent", 100 * naive_error, "percent")
show("mean shift from square root, formula", -50 * finite**2, "percent", 4)
show("mean shift from square root, simulated", 100 * root_shift, "percent", 4)
show("error for 500 nm image, formula", 100 * rms_error(side / 2), "percent")
show("error for 500 nm image, simulated", 100 * half_error, "percent")
show("error for 4 pooled images, formula", 50 * finite, "percent")
show("error for 4 pooled images, simulated", 100 * pooled_error, "percent")
show("image side for 1 percent error", side_needed, "nm", 0)
show("1000 nm images for 1 percent error", images_needed, "(count)", 0)
show("error with exponential correlation", 100 * exp_error, "percent")
show("error if exp(-r^2/(2 xi^2)) is meant",
     100 * math.sqrt(2) * leading, "percent")
show("bias, mean removal, formula", 100 * mean_bias, "percent")
show("bias, mean removal, simulated", 100 * sim_bias["mean"], "percent")
show("bias, plane removal, formula", 100 * plane_bias, "percent")
show("bias, plane removal, simulated", 100 * sim_bias["plane"], "percent")
show("bias, line-mean removal, formula", 100 * line_bias, "percent")
show("bias, line-mean removal, simulated", 100 * sim_bias["line"], "percent")
show("long-wave share of variance", 100 * long_fraction, "percent", 0)
show("long-wave correlation length", long_xi, "nm", 0)
show("error with long-wave part", 100 * two_scale_error, "percent")
show("skew parameter a", skew_parameter, "(no unit)", 2)
show("height skewness", skewness, "(no unit)")
show("error with skewed heights, formula", 100 * skew_error, "percent")
show("error with skewed heights, simulated", 100 * skew_sim, "percent")
show("tip radius", tip_radius, "nm", 1)
show("rms slope along one axis", math.sqrt(2) * sigma / xi, "(no unit)", 4)
show("tip radius times rms curvature",
     tip_radius * math.sqrt(12) * sigma / xi**2, "(no unit)", 4)
show("tip bias of rms, formula", 100 * tip_bias, "percent")
show("tip bias of rms, simulated", 100 * tip_sim, "percent")
show("instrument height noise", noise, "nm", 2)
show("noise bias of rms, formula", 100 * noise_bias, "percent")
show("noise bias of rms, simulated", 100 * sim_bias["noise"], "percent")
print("no test failed")
```

Running it gives:

```
true rms height: 1.00 nm
correlation length: 20.0 nm
image side: 1000 nm
pixels per line: 512 (count)
relative error of mean square, leading: 3.545 percent
relative error of rms, leading: 1.772 percent
relative error of rms, finite window: 1.758 percent
same, explicit pixel-pair sum: 1.758 percent
same, simulated images: 1.730 percent
number of simulated images: 8000 (count)
absolute rms error: 0.0176 nm
95 percent half-range: 3.45 percent
simulated coverage of that range: 95.4 percent
effective independent heights: 1592 (count)
false error if pixels were independent: 0.138 percent
mean shift from square root, formula: -0.0155 percent
mean shift from square root, simulated: -0.0150 percent
error for 500 nm image, formula: 3.488 percent
error for 500 nm image, simulated: 3.453 percent
error for 4 pooled images, formula: 0.879 percent
error for 4 pooled images, simulated: 0.878 percent
image side for 1 percent error: 1772 nm
1000 nm images for 1 percent error: 4 (count)
error with exponential correlation: 1.772 percent
error if exp(-r^2/(2 xi^2)) is meant: 2.507 percent
bias, mean removal, formula: -0.063 percent
bias, mean removal, simulated: -0.061 percent
bias, plane removal, formula: -0.188 percent
bias, plane removal, simulated: -0.180 percent
bias, line-mean removal, formula: -1.772 percent
bias, line-mean removal, simulated: -1.766 percent
long-wave share of variance: 10 percent
long-wave correlation length: 200 nm
error with long-wave part: 2.502 percent
skew parameter a: 0.10 (no unit)
height skewness: 0.590 (no unit)
error with skewed heights, formula: 1.982 percent
error with skewed heights, simulated: 1.949 percent
tip radius: 10.0 nm
rms slope along one axis: 0.0707 (no unit)
tip radius times rms curvature: 0.0866 (no unit)
tip bias of rms, formula: -0.125 percent
tip bias of rms, simulated: -0.122 percent
instrument height noise: 0.05 nm
noise bias of rms, formula: 0.125 percent
noise bias of rms, simulated: 0.124 percent
no test failed
```
